**Least Joule heat for prescribed boundary currents**

For a fixed resistivity ρ, the divergence-free current J₀ with ρJ₀ = −∇φ and single-valued φ has the least heat P = ∫ρ|J|² dV; any other admissible J has the excess ∫ρ|J − J₀|² dV. The program asserts this by quadrature on a ring with varying conductivity, where a whirl with a multivalued potential raises the heat from 7.638 to 8.328. For a curved line with fixed total current, it asserts that direct minimisation over polynomial profiles reproduces the heat of the Ohmic 1/r profile. On a forked line with patchy resistivity, it compares a potential solve with a minimisation over stream functions that uses no potential; the currents differ by about 10⁻¹³ of the total. It also asserts that half the slope of the heat with respect to the current round the hole equals the circulation of ρJ. For the uniform copper fork, the output gives 0.36 μW for the Ohmic split and 0.48 μW for an equal split in the branch formula. The last part sizes neglected effects and shows that the Ohmic split is no longer the least-heat split when each branch's resistivity follows its own warming.

## Check in Python

```python
"""
Result under test: for fixed resistivity rho and prescribed boundary currents,
the divergence-free current J0 with rho*J0 = -grad(phi), phi single-valued,
has the least Joule heat P = integral of rho*|J|^2, and any other admissible J
has the excess heat  integral of rho*|J - J0|^2.

Symbols: sigma = 1/rho; psi = stream function, whose differences are currents;
"hole current" = value of psi on the hole of a loop = current in its lower branch.
Circuit units: mA, ohm, mV, microwatt, micrometre (mA^2 * ohm = microwatt).
"""
import numpy as np
import sympy as sp
import scipy.sparse as sparse
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as const

# ---------- Continuum test: annulus 1 < r < 2 with sigma = r^(3/2) ----------
rs, ts = sp.symbols("r theta", positive=True)
phi_s = (sp.sqrt(rs) + rs**-2 / 4) * sp.cos(ts)
sig_s = rs**sp.Rational(3, 2)
jr_s = -sig_s * sp.diff(phi_s, rs)
jt_s = -sig_s * sp.diff(phi_s, ts) / rs
div_s = sp.diff(rs * jr_s, rs) / rs + sp.diff(jt_s, ts) / rs
assert sp.simplify(div_s) == 0
assert sp.simplify(jr_s.subs(rs, 1)) == 0      # inner rim is insulated

a, b = 1.0, 2.0
nodes, weights = np.polynomial.legendre.leggauss(40)
r1 = 0.5 * (a + b) + 0.5 * (b - a) * nodes
th1 = 2 * np.pi * np.arange(64) / 64
r, th = np.meshgrid(r1, th1, indexing="ij")
area = (0.5 * (b - a) * weights * r1)[:, None] * (2 * np.pi / 64)
sigma = r**1.5
to_num = lambda expr: sp.lambdify((rs, ts), expr, "numpy")
ohmic = np.array([to_num(jr_s)(r, th), to_num(jt_s)(r, th)])
whirl = np.array([0 * r, sigma / r])           # potential -theta: multivalued
g, dg = (r - a) * (b - r), a + b - 2 * r
h = 1 + 0.7 * np.sin(th) + 0.4 * np.cos(2 * th)
dh = 0.7 * np.cos(th) - 0.8 * np.sin(2 * th)
eddy = np.array([g * dh / r, -dg * h])         # curl of psi = g*h, zero at rims


def heat_product(u, v):
    return np.sum(area * (u * v).sum(axis=0) / sigma)


cross_radial = np.sum(area * ohmic[0] * eddy[0] / sigma)
cross_angular = np.sum(area * ohmic[1] * eddy[1] / sigma)
assert abs(cross_radial) > 0.01                # the two parts cancel, not vanish
assert abs(cross_radial + cross_angular) < 1e-11
heat_ohmic = heat_product(ohmic, ohmic)
heat_eddy = heat_product(ohmic + eddy, ohmic + eddy)
assert abs(heat_eddy - heat_ohmic - heat_product(eddy, eddy)) < 1e-10
kappa = 0.3
multi = ohmic + kappa * whirl
heat_multi = heat_product(multi, multi)
whirl_formula = kappa**2 * 2 * np.pi * (b**1.5 - a**1.5) / 1.5
assert abs(heat_multi - heat_ohmic - whirl_formula) < 1e-10
# a multivalued potential leaves a nonzero first-order term
assert heat_product(multi, whirl) > 0.1
rim_power = -np.sum(to_num(phi_s)(b, th1) * to_num(jr_s)(b, th1)) * b * 2 * np.pi / 64
assert abs(rim_power - heat_ohmic) < 1e-10

# ---------- Equipotential contacts: curved line, only total current fixed ----------
legendre = np.polynomial.legendre.legvander(nodes, 12)
wr = 0.5 * (b - a) * weights
heat_matrix = legendre.T @ ((wr * r1)[:, None] * legendre)
flux = legendre.T @ wr
bend_min = 1 / (flux @ np.linalg.solve(heat_matrix, flux))
bend_ohm = 1 / np.log(b / a)
bend_uniform = 0.5 * (a + b) / (b - a)
assert abs(bend_min / bend_ohm - 1) < 1e-9
assert bend_uniform > bend_ohm

# ---------- Copper loop: input parameters (rough typical values) ----------
rho = 3.0e-8            # ohm m, narrow copper line at the temperature of use
temp_use, temp_room = 378.0, 300.0             # K
width, thick = 0.1, 0.2                        # micrometre
len1, len2 = 2.0, 6.0                          # micrometre
current = 0.4                                  # mA
r_len = rho * 1e6 / (width * thick)            # ohm per micrometre
res1, res2 = r_len * len1, r_len * len2
sheet = rho * 1e6 / thick                      # ohm per square
density = current * 1e-3 / (width * thick * 1e-8) / 1e6    # MA/cm2


def branch_heat(i1):
    return res1 * i1**2 + res2 * (current - i1)**2


i1_ohm = current * res2 / (res1 + res2)
i2_ohm = current - i1_ohm
found = minimize_scalar(branch_heat, bounds=(0, current), method="bounded",
                        options={"xatol": 1e-10})
assert abs(found.x - i1_ohm) < 1e-6
p_ohm, p_equal = branch_heat(i1_ohm), branch_heat(current / 2)
p_short_only = branch_heat(current)
excess_formula = (res1 + res2) * (current / 2 - i1_ohm)**2
assert abs(p_equal - p_ohm - excess_formula) < 1e-12
emf_equal = (res1 - res2) * current / 2        # mV
field_rate = abs(emf_equal) * 1e-3 / (2.0e-6)**2    # T/s, loop 2 x 2 micrometre


# ---------- Two-dimensional loop on square cells ----------
class Loop:
    """n cells across the line; straight lower branch, detour above the hole."""

    def __init__(self, n, factor_range=None):
        self.n, self.nx, self.ny = n, 31 * n, 21 * n
        nx, ny = self.nx, self.ny
        active = np.zeros((nx, ny), bool)
        active[:, :n] = True
        active[5 * n:26 * n, :] = True
        active[6 * n:25 * n, n:20 * n] = False
        self.cell = -np.ones((nx, ny), int)
        self.cell[active] = np.arange(active.sum())
        factor = np.ones((nx, ny))
        if factor_range:
            rng = np.random.default_rng(5)
            factor = rng.uniform(*factor_range, (nx, ny))
        vert = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
        self.ix, self.jx = np.nonzero(active[:-1] & active[1:])
        self.iy, self.jy = np.nonzero(active[:, :-1] & active[:, 1:])
        ix, jx, iy, jy = self.ix, self.jx, self.iy, self.jy
        start = np.r_[self.cell[ix, jx], self.cell[iy, jy]]
        end = np.r_[self.cell[ix + 1, jx], self.cell[iy, jy + 1]]
        plus = np.r_[vert[ix + 1, jx + 1], vert[iy, jy + 1]]
        minus = np.r_[vert[ix + 1, jx], vert[iy + 1, jy + 1]]
        self.res = sheet * 0.5 * np.r_[factor[ix, jx] + factor[ix + 1, jx],
                                       factor[iy, jy] + factor[iy, jy + 1]]
        m = len(start)
        row, sign = np.r_[:m, :m], np.r_[np.ones(m), -np.ones(m)]
        self.inc = sparse.csr_matrix((sign, (row, np.r_[start, end])),
                                     shape=(m, active.sum()))
        self.curl = sparse.csc_matrix((sign, (row, np.r_[plus, minus])),
                                      shape=(m, vert.size))
        inner = np.zeros(vert.shape, bool)
        inner[1:-1, 1:-1] = (active[:-1, :-1] & active[1:, :-1]
                             & active[:-1, 1:] & active[1:, 1:])
        self.free = vert[inner]
        self.hole = vert[6 * n:25 * n + 1, n:20 * n + 1].ravel()
        psi = np.full(vert.shape, current)
        psi[:, 0] = 0.0
        psi[0, :n + 1] = psi[-1, :n + 1] = current * np.arange(n + 1) / n
        self.psi = psi.ravel()
        self.psi[self.hole] = 0.0
        self.hole_col = sparse.csc_matrix(
            self.curl[:, self.hole].sum(axis=1))
        self.modes = sparse.hstack([self.curl[:, self.free], self.hole_col]).tocsc()

    def by_potential(self):
        source = np.zeros(self.inc.shape[1])
        source[self.cell[0, :self.n]] = current / self.n
        source[self.cell[-1, :self.n]] = -current / self.n
        cond = sparse.diags(1 / self.res)
        lap = (self.inc.T @ cond @ self.inc).tocsc()
        volt = np.zeros(len(source))
        volt[1:] = spsolve(lap[1:, 1:], source[1:])
        return (self.inc @ volt) / self.res

    def by_least_heat(self, hole_current=None):
        base, modes = self.curl @ self.psi, self.modes
        if hole_current is not None:
            base = base + hole_current * self.hole_col.toarray().ravel()
            modes = modes[:, :-1]
        weight = sparse.diags(self.res)
        amp = spsolve((modes.T @ weight @ modes).tocsc(),
                      -(modes.T @ (self.res * base)))
        return base + modes @ amp

    def heat(self, flow):
        return np.sum(self.res * flow**2)

    def lower_branch(self, flow):
        mid = self.ix == 15 * self.n
        low = self.jx < self.n
        return flow[:len(self.ix)][mid & low].sum()

    def circulation(self, flow, k):
        """Sum of rho*J*dl anticlockwise round the hole, k cells away from it."""
        n, nf = self.n, len(self.ix)
        dx, dy = np.zeros((self.nx, self.ny)), np.zeros((self.nx, self.ny))
        dx[self.ix, self.jx] = (self.res * flow)[:nf]
        dy[self.iy, self.jy] = (self.res * flow)[nf:]
        c0, c1, j0, j1 = 6 * n - 1 - k, 25 * n + k, n - 1 - k, 20 * n + k
        return (dx[c0:c1, j0].sum() + dy[c1, j0:j1].sum()
                - dx[c0:c1, j1].sum() - dy[c0, j0:j1].sum())


# patchy resistivity: potential road against direct minimisation of the heat
patchy = Loop(4, (0.5, 2.0))
flow_pot, flow_min = patchy.by_potential(), patchy.by_least_heat()
road_gap = np.max(np.abs(flow_pot - flow_min)) / current
assert road_gap < 1e-9
assert abs(patchy.circulation(flow_min, 0)) < 1e-9
rng = np.random.default_rng(8)
stray = patchy.modes @ rng.normal(0, 0.02, patchy.modes.shape[1])
gain = patchy.heat(flow_pot + stray) - patchy.heat(flow_pot)
assert abs(gain / patchy.heat(stray) - 1) < 1e-9
# wrong hole current: curl-free locally, same circulation on every path
held = patchy.by_least_heat(current / 2)
circ_in, circ_out = patchy.circulation(held, 0), patchy.circulation(held, 3)
assert abs(circ_in) > 0.1 and abs(circ_in - circ_out) < 1e-9
step = 0.01
slope = (patchy.heat(patchy.by_least_heat(current / 2 + step))
         - patchy.heat(patchy.by_least_heat(current / 2 - step))) / (2 * step)
assert abs(slope / 2 - circ_in) < 1e-8

# uniform copper loop
summary = []
for n in (8, 16):
    loop = Loop(n)
    flow = loop.by_potential()
    end_pieces = sheet / n * current**2        # two half cells at the ends
    summary.append((loop.lower_branch(flow),
                    (loop.heat(flow) + end_pieces) / current**2))
(i1_coarse, rt_coarse), (i1_2d, rt_2d) = summary
assert abs(i1_coarse / i1_2d - 1) < 5e-3 and abs(rt_coarse / rt_2d - 1) < 5e-3
excess_2d = loop.heat(loop.by_least_heat(current / 2)) - loop.heat(flow)
loop_res_2d = excess_2d / (current / 2 - i1_2d)**2
excess_all = loop.heat(loop.by_least_heat(current)) - loop.heat(flow)
assert abs(excess_all / (loop_res_2d * (current - i1_2d)**2) - 1) < 1e-7
lead_len = 2 * 5.5 * width
rt_1d = r_len * lead_len + res1 * res2 / (res1 + res2)
assert abs(i1_2d / i1_ohm - 1) < 0.05 and abs(rt_2d / rt_1d - 1) < 0.05
assert abs(loop_res_2d / (res1 + res2) - 1) < 0.05

# ---------- Neglected effects ----------
alpha = 0.0023          # 1/K, relative to the resistivity at the temperature of use
k_diel, d_diel = 0.3, 0.5                      # W/(m K), micrometre
theta = d_diel / (k_diel * width)              # K per (W/m), no sideways spreading
rise_lead = theta * r_len * current**2
rise1, rise2 = theta * r_len * i1_ohm**2, theta * r_len * i2_ohm**2


def hot_r(i):           # ohm per micrometre, each branch warmed by its own heat
    return r_len / (1 - alpha * theta * r_len * i**2)


def hot_heat(i1):
    i2 = current - i1
    return len1 * hot_r(i1) * i1**2 + len2 * hot_r(i2) * i2**2


hot_ohm = brentq(lambda i: len1 * hot_r(i) * i
                 - len2 * hot_r(current - i) * (current - i), 0.2, 0.39, xtol=1e-14)
hot_min = minimize_scalar(hot_heat, bounds=(0.2, 0.39), method="bounded",
                          options={"xatol": 1e-10}).x
hot_gap = hot_heat(hot_ohm) - hot_heat(hot_min)
assert hot_min < hot_ohm < i1_ohm and hot_gap > 0
shift_ratio = (hot_min - i1_ohm) / (hot_ohm - i1_ohm)
assert abs(shift_ratio - 2) < 0.1              # leading order in the warming

lorenz = np.pi**2 / 3 * (const.k / const.e)**2
k_copper = lorenz * temp_use / rho
healing = np.sqrt(k_copper * thick * d_diel / k_diel)      # micrometre
freq = 1e9
induct = const.mu_0 * (len1 + len2) * 1e-6     # H, order of magnitude only
tau = induct / (res1 + res2)
skin = np.sqrt(rho / (np.pi * freq * const.mu_0)) * 1e6
n_el = 8.5e28           # 1/m3, rough electron density of copper
k_f = (3 * np.pi**2 * n_el)**(1 / 3)
path = const.hbar * k_f / (n_el * const.e**2 * rho) * 1e9
p_room = p_ohm * (1 - alpha * (temp_use - temp_room))

# ---------- Output ----------
print("ANNULUS 1<r<2, sigma=r^1.5 (dimensionless)")
print(f"heat, single-valued potential: {heat_ohmic:.5f}")
print(f"power fed in through outer rim: {rim_power:.5f}")
print(f"cross term, radial / angular part: {cross_radial:.5f} / {cross_angular:.5f}")
print(f"heat with added eddy: {heat_eddy:.5f}")
print(f"heat of the eddy alone: {heat_product(eddy, eddy):.5f}")
print(f"heat, multivalued potential (kappa={kappa}): {heat_multi:.5f}")
print(f"its excess from the formula: {whirl_formula:.5f}")
print("CURVED LINE, outer/inner radius 2, heat per rho*I^2*angle/thickness")
print(f"least heat / 1-over-r profile: {bend_min:.5f} / {bend_ohm:.5f}")
print(f"uniform profile: {bend_uniform:.5f}")
print("COPPER LOOP, inputs")
print(f"resistivity: {rho*1e8:.2f} microohm cm at {temp_use:.0f} K")
print(f"width, thickness: {width*1e3:.0f} nm, {thick*1e3:.0f} nm")
print(f"branch lengths: {len1:.1f} and {len2:.1f} micrometre")
print(f"total current: {current:.2f} mA; density in lead: {density:.2f} MA/cm2")
print("COPPER LOOP, branch formula")
print(f"branch resistances: {res1:.3f} and {res2:.3f} ohm")
print(f"Ohmic currents: {i1_ohm:.4f} and {i2_ohm:.4f} mA")
print(f"heat, Ohmic split: {p_ohm:.4f} microwatt")
print(f"heat, equal split: {p_equal:.4f} microwatt")
print(f"heat, all in short branch: {p_short_only:.4f} microwatt")
print(f"excess of equal split, formula: {excess_formula:.4f} microwatt")
print(f"loop emf R1*I1-R2*I2 for equal split: {emf_equal:.3f} mV")
print(f"field change rate giving that emf: {field_rate:.2e} T/s")
print("COPPER LOOP, two-dimensional calculation")
print(f"patchy metal, largest gap of the two roads / I: {road_gap:.1e}")
print(f"patchy metal, half-half split, circulation: {circ_in:.4f} mV")
print(f"patchy metal, half the slope of the heat: {slope/2:.4f} mV")
print(f"short-branch current, 8 / 16 cells: {i1_coarse:.5f} / {i1_2d:.5f} mA")
print(f"total resistance with leads, 2D: {rt_2d:.4f} ohm")
print(f"total resistance with leads, branch formula: {rt_1d:.4f} ohm")
print(f"loop resistance, 2D / formula: {loop_res_2d:.3f} / {res1+res2:.3f} ohm")
print(f"excess heat of equal split, 2D: {excess_2d:.4f} microwatt")
print("NEGLECTED EFFECTS")
print(f"dielectric: {d_diel*1e3:.0f} nm, {k_diel:.1f} W/(m K); alpha {alpha:.4f} 1/K")
print(f"warming of lead, no spreading: {rise_lead:.2f} K")
print(f"warming of short / long branch alone, no spreading: {rise1:.2f} / {rise2:.2f} K")
print(f"resistivity change at lead warming: {100*alpha*rise_lead:.2f} %")
print(f"warmed short branch, Ohmic current: {hot_ohm*1e3:.3f} microampere")
print(f"warmed short branch, least-heat current: {hot_min*1e3:.3f} microampere")
print(f"ratio of the two shifts: {shift_ratio:.3f}")
print(f"heat above least, warmed Ohmic split: {hot_gap*1e6:.2f} pW")
print(f"copper heat conductivity (Wiedemann-Franz): {k_copper:.0f} W/(m K)")
print(f"heat-spreading length along line, no sideways heat flow: {healing:.1f} micrometre")
print(f"inductance scale: {induct*1e12:.1f} pH; time L/R: {tau*1e12:.2f} ps")
print(f"omega*L/R at 1 GHz: {2*np.pi*freq*tau:.4f}")
print(f"skin depth at 1 GHz: {skin:.2f} micrometre")
print(f"electron mean free path from line resistivity: {path:.1f} nm; over width: {path/(width*1e3):.2f}")
print(f"heat of Ohmic split at {temp_room:.0f} K: {p_room:.3f} microwatt")
print("finished without a failed check")
```

Output:

```
ANNULUS 1<r<2, sigma=r^1.5 (dimensionless)
heat, single-valued potential: 7.63825
power fed in through outer rim: 7.63825
cross term, radial / angular part: -0.08841 / 0.08841
heat with added eddy: 10.01044
heat of the eddy alone: 2.37219
heat, multivalued potential (kappa=0.3): 8.32755
its excess from the formula: 0.68930
CURVED LINE, outer/inner radius 2, heat per rho*I^2*angle/thickness
least heat / 1-over-r profile: 1.44270 / 1.44270
uniform profile: 1.50000
COPPER LOOP, inputs
resistivity: 3.00 microohm cm at 378 K
width, thickness: 100 nm, 200 nm
branch lengths: 2.0 and 6.0 micrometre
total current: 0.40 mA; density in lead: 2.00 MA/cm2
COPPER LOOP, branch formula
branch resistances: 3.000 and 9.000 ohm
Ohmic currents: 0.3000 and 0.1000 mA
heat, Ohmic split: 0.3600 microwatt
heat, equal split: 0.4800 microwatt
heat, all in short branch: 0.4800 microwatt
excess of equal split, formula: 0.1200 microwatt
loop emf R1*I1-R2*I2 for equal split: -1.200 mV
field change rate giving that emf: 3.00e+08 T/s
COPPER LOOP, two-dimensional calculation
patchy metal, largest gap of the two roads / I: 1.1e-13
patchy metal, half-half split, circulation: -1.3729 mV
patchy metal, half the slope of the heat: -1.3729 mV
short-branch current, 8 / 16 cells: 0.29850 / 0.29848 mA
total resistance with leads, 2D: 3.8501 ohm
total resistance with leads, branch formula: 3.9000 ohm
loop resistance, 2D / formula: 11.733 / 12.000 ohm
excess heat of equal split, 2D: 0.1138 microwatt
NEGLECTED EFFECTS
dielectric: 500 nm, 0.3 W/(m K); alpha 0.0023 1/K
warming of lead, no spreading: 4.00 K
warming of short / long branch alone, no spreading: 2.25 / 0.25 K
resistivity change at lead warming: 0.92 %
warmed short branch, Ohmic current: 299.655 microampere
warmed short branch, least-heat current: 299.311 microampere
ratio of the two shifts: 1.995
heat above least, warmed Ohmic split: 1.43 pW
copper heat conductivity (Wiedemann-Franz): 308 W/(m K)
heat-spreading length along line, no sideways heat flow: 10.1 micrometre
inductance scale: 10.1 pH; time L/R: 0.84 ps
omega*L/R at 1 GHz: 0.0053
skin depth at 1 GHz: 2.76 micrometre
electron mean free path from line resistivity: 21.9 nm; over width: 0.22
heat of Ohmic split at 300 K: 0.295 microwatt
finished without a failed check
```
